# Fröhlich coupling of GaAs and the case for weak-coupling theory

**Question**

A conduction electron in bulk GaAs moves in an isotropic parabolic band of mass $m$ and interacts with longitudinal optical (LO) phonons of one wave-vector-independent energy $\hbar\omega$. The crystal, of volume $\mathcal V$, is treated as a continuum with relative permittivity $\varepsilon_\infty$ when the ions are held fixed and $\varepsilon_s$ when they relax in a static field. Apart from the zero-point energy,

$$H=\frac{\mathbf p^2}{2m}+\sum_{\mathbf k}\hbar\omega\,a_{\mathbf k}^\dagger a_{\mathbf k}+\sum_{\mathbf k}\left(V_{\mathbf k}a_{\mathbf k}e^{i\mathbf k\cdot\mathbf r}+V_{\mathbf k}^*a_{\mathbf k}^\dagger e^{-i\mathbf k\cdot\mathbf r}\right).$$

Use the rounded material inputs $m=0.067\,m_e$, $\hbar\omega=36.0$ meV, $\varepsilon_\infty=10.9$ and $\varepsilon_s=12.9$, where $m_e$ is the free-electron mass. Other carriers and other phonons are ignored.

## (a) The coupling strength

**Find $|V_{\mathbf k}|^2$ from the interaction of two static electrons.**

**Answer.** Only longitudinal polarization waves carry a bound charge density $-\nabla\cdot\mathbf P$, so in this model the LO branch supplies the whole difference between $\varepsilon_\infty$ and $\varepsilon_s$.

Fix two electrons at $\mathbf r_1$ and $\mathbf r_2$, many lattice constants apart, and let $F_{\mathbf k}=V_{\mathbf k}(e^{i\mathbf k\cdot\mathbf r_1}+e^{i\mathbf k\cdot\mathbf r_2})$. Each mode is a displaced oscillator:

$$\hbar\omega a^\dagger a+Fa+F^*a^\dagger=\hbar\omega\left(a^\dagger+\frac{F}{\hbar\omega}\right)\left(a+\frac{F^*}{\hbar\omega}\right)-\frac{|F|^2}{\hbar\omega}.$$

The first term on the right has lowest value zero. With $\mathbf R=\mathbf r_1-\mathbf r_2$,

$$|F_{\mathbf k}|^2=|V_{\mathbf k}|^2\left[2+2\cos(\mathbf k\cdot\mathbf R)\right].$$

The constant 2 gives the two self-energies. The part that depends on separation is

$$U(\mathbf R)=-\frac{2}{\hbar\omega}\sum_{\mathbf k}|V_{\mathbf k}|^2\cos(\mathbf k\cdot\mathbf R).$$

The repulsion with fixed ions is $e^2/(4\pi\varepsilon_0\varepsilon_\infty R)$, and with relaxed ions it is $e^2/(4\pi\varepsilon_0\varepsilon_sR)$. The phonons must supply the difference:

$$U(\mathbf R)=-\frac{e^2\Delta}{4\pi\varepsilon_0R},\qquad \Delta=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}.$$

Poisson's equation for a unit point source gives $1/(4\pi R)=\mathcal V^{-1}\sum_{\mathbf k}\cos(\mathbf k\cdot\mathbf R)/k^2$ in a large crystal. Equating Fourier coefficients,

$$|V_{\mathbf k}|^2=\frac{\hbar\omega e^2\Delta}{2\varepsilon_0\mathcal V k^2}.$$

It vanishes when $\varepsilon_s=\varepsilon_\infty$, as it must for a nonpolar crystal.

## (b) The dimensionless coupling

**With $\ell=\sqrt{\hbar/(2m\omega)}$, define $\alpha$ by $|V_{\mathbf k}|^2=(\hbar\omega)^2\,4\pi\alpha\ell/(\mathcal Vk^2)$. Evaluate $\alpha$ and its sensitivity to errors of 0.1 in the permittivities.**

**Answer.** Equating the two forms of $|V_{\mathbf k}|^2$ and cancelling $\hbar\omega/(\mathcal Vk^2)$ gives

$$\alpha=\frac{e^2\Delta}{8\pi\varepsilon_0\hbar\omega\ell}
=\frac{e^2\Delta}{4\pi\varepsilon_0\hbar}\,\frac1{2\omega}\sqrt{\frac{2m\omega}{\hbar}}
=\frac{e^2}{4\pi\varepsilon_0\hbar}\sqrt{\frac{m}{2\hbar\omega}}\;\Delta .$$

The first form shows the meaning: $\alpha$ is half the ratio of the lattice part of the Coulomb energy at distance $\ell$ to the phonon energy. Numerically,

$$\Delta=0.091743-0.077519=0.014224,$$

$$\alpha=(2.18769\times10^6\ \mathrm{m/s})(2.30017\times10^{-6}\ \mathrm{s/m})(0.014224)=5.0321\times0.014224=0.0716.$$

Thus $\alpha\approx0.07$. The small value comes mainly from $\Delta=(1/\varepsilon_\infty)(1-\varepsilon_\infty/\varepsilon_s)=0.092\times0.155$: the electrons already screen strongly, and the ions add little to that screening. The other two factors multiply to about 5; the light mass helps here, since with $m=m_e$ they would give about 19.

Because $\Delta$ is a small difference, it magnifies errors. Raising $\varepsilon_\infty$ and lowering $\varepsilon_s$ by 0.1 gives $\alpha=0.0643$; the opposite changes give 0.0789. Opposite changes of about 1% in the two permittivities therefore move $\alpha$ by about 10% (a common 1% change of both moves it by only 1%), and a third digit has no physical weight. The inputs also mix temperatures: $0.067\,m_e$ is the low-temperature mass, while the permittivities are room-temperature values; a room-temperature mass near $0.063\,m_e$ gives $\alpha=0.069$. The conclusion that $\alpha\ll1$ is unaffected.

The length $\ell$ is 3.97 nm, several lattice constants, which supports the continuum description for wave vectors near $1/\ell$.

## (c) Second order

**At zero temperature, find the leading energy shift, mean phonon number and mass change of a slow electron.**

**Answer.** Measure energy in $\hbar\omega$, length in $\ell$ and momentum in $\hbar/\ell$. The kinetic energy is then $p^2$, and $|V_{\mathbf k}|^2=4\pi\alpha/(\mathcal Vk^2)$. For any function $f$,

$$\sum_{\mathbf k}|V_{\mathbf k}|^2f(\mathbf k)
=\int_0^\infty\frac{4\pi k^2dk}{(2\pi)^3}\,\frac{4\pi\alpha}{k^2}\,\langle f\rangle
=\frac{2\alpha}{\pi}\int_0^\infty\langle f\rangle\,dk,$$

where $\langle f\rangle$ is the average over directions of $\mathbf k$.

The interaction changes the phonon number by one, so there is no first-order shift. Total momentum $\mathbf P$ is conserved: after emission of $\mathbf k$ the electron has momentum $\mathbf P-\mathbf k$. The energy above the initial state is $1+(\mathbf P-\mathbf k)^2-P^2=D_k-2\mathbf P\cdot\mathbf k$, with $D_k=1+k^2$. Hence

$$E_2(P)=-\sum_{\mathbf k}\frac{|V_{\mathbf k}|^2}{D_k-2\mathbf P\cdot\mathbf k}.$$

At $P=0$,

$$E_2=-\frac{2\alpha}{\pi}\int_0^\infty\frac{dk}{1+k^2}=-\frac{2\alpha}{\pi}\,\frac{\pi}{2}=-\alpha .$$

The one-phonon amplitude is $-V_{\mathbf k}^*/D_k$, so the mean phonon number is

$$n=\sum_{\mathbf k}\frac{|V_{\mathbf k}|^2}{D_k^2}=\frac{2\alpha}{\pi}\int_0^\infty\frac{dk}{(1+k^2)^2}=\frac{2\alpha}{\pi}\,\frac{\pi}{4}=\frac{\alpha}{2}.$$

For small $P$, expand

$$\frac1{D_k-2\mathbf P\cdot\mathbf k}=\frac1{D_k}+\frac{2\mathbf P\cdot\mathbf k}{D_k^2}+\frac{4(\mathbf P\cdot\mathbf k)^2}{D_k^3}+\cdots .$$

The linear term averages to zero, and $\langle(\mathbf P\cdot\mathbf k)^2\rangle=P^2k^2/3$. With $k=\tan\theta$,

$$\int_0^\infty\frac{k^2dk}{(1+k^2)^3}=\int_0^{\pi/2}\sin^2\theta\cos^2\theta\,d\theta=\frac{\pi}{16},$$

so the quadratic term contributes $-(2\alpha/\pi)(4P^2/3)(\pi/16)=-\alpha P^2/6$. The total energy is

$$E(P)=-\alpha+\left(1-\frac{\alpha}{6}\right)P^2+\cdots .$$

The factor multiplying $P^2$ is the ratio of $m$ to the dressed mass, which is therefore $m(1+\alpha/6)$ to first order in $\alpha$.

For GaAs the shift is $-\alpha\hbar\omega=-2.6$ meV, the mean phonon number is 0.036 and the mass increase is 1.2%. The electron carries only a faint phonon cloud. If the input mass is read as the dressed mass, the bare mass is 1.2% smaller; since $\alpha\propto\sqrt m$, $\alpha$ falls by about 0.6%, well inside the uncertainty found in (b).

## (d) The next order

**Find the fourth-order energy at $P=0$ and compare it with the second-order energy.**

**Answer.** Let $W$ be the interaction, $H_0$ the rest of $H$, and $Q$ the projector that removes the unperturbed ground state $|0\rangle$, whose energy is zero. With $\langle0|\psi\rangle=1$, the Schrödinger equation gives

$$|\psi\rangle=|0\rangle+\frac{Q}{E-H_0}W|\psi\rangle,\qquad E=\langle0|W|\psi\rangle .$$

Iterating the first equation and inserting it in the second, only even powers of $W$ survive. The quadratic term still contains $E$:

$$-\sum_{\mathbf k}\frac{|V_{\mathbf k}|^2}{D_k-E}=-\sum_{\mathbf k}|V_{\mathbf k}|^2\left(\frac1{D_k}+\frac{E_2}{D_k^2}+\cdots\right).$$

Its fourth-order part, with $E_2=-\sum_{\mathbf q}|V_{\mathbf q}|^2/D_q$, is

$$+\sum_{\mathbf k,\mathbf q}\frac{|V_{\mathbf k}|^2|V_{\mathbf q}|^2}{D_k^2D_q}.$$

The quartic term passes through a two-phonon state. The electron then has momentum $-(\mathbf k+\mathbf q)$, and the energy is

$$D_{kq}=2+(\mathbf k+\mathbf q)^2=S+2\mathbf k\cdot\mathbf q,\qquad S=D_k+D_q .$$

After emission of $\mathbf k$ and then $\mathbf q$, either phonon may be absorbed first. The three negative denominators give an overall minus sign:

$$-\sum_{\mathbf k,\mathbf q}|V_{\mathbf k}|^2|V_{\mathbf q}|^2\left(\frac1{D_k^2D_{kq}}+\frac1{D_kD_qD_{kq}}\right).$$

Average each summand with the one in which $\mathbf k$ and $\mathbf q$ are exchanged. The positive contribution becomes $S/(2D_k^2D_q^2)$. The negative one becomes

$$-\frac1{2D_{kq}}\left(\frac1{D_k}+\frac1{D_q}\right)^2=-\frac{S^2}{2D_k^2D_q^2D_{kq}} .$$

Since $1-S/D_{kq}=2\mathbf k\cdot\mathbf q/D_{kq}$, their sum gives

$$E_4=\frac12\sum_{\mathbf k,\mathbf q}|V_{\mathbf k}|^2|V_{\mathbf q}|^2\,\frac{S}{D_k^2D_q^2}\,\frac{2\mathbf k\cdot\mathbf q}{S+2\mathbf k\cdot\mathbf q}.$$

The correction comes from the cross term $2\mathbf k\cdot\mathbf q$ in the recoil energy. Without it the fourth order vanishes, in agreement with the static electrons of (a), whose energy is purely quadratic in $V_{\mathbf k}$.

Let $t=2kq/S$. Since $S=2+k^2+q^2>2kq$, we have $0\le t<1$. The directional average is

$$\frac12\int_{-1}^{1}\frac{tu}{1+tu}\,du=1-\frac1{2t}\ln\frac{1+t}{1-t}=1-\frac{\operatorname{artanh}t}{t}\le0 .$$

Two factors $2\alpha/\pi$ now give $E_4=-c\alpha^2$, with

$$c=-\frac{2}{\pi^2}\int_0^\infty\!dk\int_0^\infty\!dq\,\frac{S}{D_k^2D_q^2}\left(1-\frac{\operatorname{artanh}t}{t}\right).$$

Mapping each variable to a finite interval by $k=\tan\theta$ and using 160-point Gauss–Legendre quadrature in each gives $c=0.0159$. For GaAs,

$$\frac{E_4}{E_2}=c\alpha=0.0011,\qquad E_4\hbar\omega=-0.0029\ \text{meV}.$$

The next correction is about 0.1% of the leading shift. This is much smaller than $\alpha$ itself, and far below the roughly 10% uncertainty from the permittivities. Within this model it is strong evidence that second order suffices for the ground-state energy, though two terms do not prove that the series converges. For real GaAs the band model is a larger source of error than the fourth order: by the integral for $E_2$ in (c), about a fifth of the shift comes from intermediate electron energies $k^2\hbar\omega$ above 0.3 eV, where the band is no longer accurately parabolic.

## (e) Real phonons at room temperature

**Find the golden-rule absorption and emission rates for an electron of energy $E=x\hbar\omega$. Is the scattering weak at 300 K?**

**Answer.** The initial momentum in reduced units is $p=\sqrt x$. The final momentum is $p_f=\sqrt{p^2+1}$ for absorption and $\sqrt{p^2-1}$ for emission, which requires $x>1$. Let $\nu=N$ for absorption and $\nu=N+1$ for emission, where $N=1/(e^{\hbar\omega/k_BT}-1)$. In units of $\omega$,

$$\Gamma=2\pi\nu\int\frac{d^3p'}{(2\pi)^3}\,\frac{4\pi\alpha}{|\mathbf p-\mathbf p'|^2}\,\delta(p'^2-p_f^2).$$

The delta function contributes $1/(2p_f)$, and the azimuthal integral contributes $2\pi$. The numerical factors combine to one:

$$\Gamma=\nu\alpha p_f\int_{-1}^{1}\frac{du}{p^2+p_f^2-2pp_fu}
=\frac{\nu\alpha}{p}\ln\frac{p+p_f}{|p-p_f|}.$$

Because $|p^2-p_f^2|=1$, the last ratio equals $(p+p_f)^2$, so $\Gamma=(2\nu\alpha/p)\ln(p+p_f)$. Restoring $\omega$,

$$\Gamma_{\rm abs}=2\alpha\omega N\,\frac{\operatorname{arsinh}\sqrt x}{\sqrt x},\qquad
\Gamma_{\rm em}=2\alpha\omega(N+1)\,\frac{\operatorname{arcosh}\sqrt x}{\sqrt x}.$$

At 300 K, $N=0.331$, and $\omega=5.47\times10^{13}$ rad/s.

- At $x=0.5$, absorption has the rate $2.4\times10^{12}\ \mathrm{s^{-1}}$ and emission is forbidden.
- At $x=2$, the rates are $2.1\times10^{12}$ and $6.5\times10^{12}\ \mathrm{s^{-1}}$. Their sum, $8.6\times10^{12}\ \mathrm{s^{-1}}$, means a lifetime of about 0.12 ps.

Within this parabolic-band model, a search on an energy grid up to $30\hbar\omega$ finds the largest total rate near $x=2.9$, where $\Gamma/\omega=0.16$ and $\hbar\Gamma=5.8$ meV. At higher energy both rates fall as $\ln(4x)/\sqrt x$, apart from constant factors.

The width is small compared with both $\hbar\omega$ and the electron energy of about $2.9\hbar\omega$, so a scattering description is reasonable there. It is not for the slowest electrons: as $x\to0$, $\Gamma_{\rm abs}\to2\alpha N\omega\approx0.047\omega$, so $\hbar\Gamma$ exceeds $E$ for $x$ below about 0.05, roughly 1% of a nondegenerate thermal population at 300 K. The margin is narrower than in (d): $1/\Gamma$ at the maximum is close to one phonon period $2\pi/\omega$. The smallness of $c\alpha$ is therefore not an error estimate for the transport rates, whose higher-order corrections have not been calculated here.

## (f) Where lowest order fails

**Examine the neighbourhood of the emission threshold, and state what else limits the result.**

**Answer.** At zero temperature, let $P$ approach 1 from below and put $\eta=1-P^2$. With $\mathbf s=\mathbf k-\mathbf P$, the denominator in (c) is $1+k^2-2\mathbf P\cdot\mathbf k=\eta+s^2$. It becomes small near $\mathbf k=\mathbf P$, where $|V_{\mathbf k}|^2\approx4\pi\alpha/\mathcal V$. The leading phonon number is then

$$n\approx4\pi\alpha\int_0^\infty\frac{4\pi s^2ds}{(2\pi)^3(\eta+s^2)^2}
=\frac{2\alpha}{\pi}\,\frac{\pi}{4\sqrt\eta}=\frac{\alpha}{2\sqrt\eta}.$$

This growth signals trouble, but the expansion in $\alpha$ fails even before $n$ reaches 1, because the gap $\eta$ is itself shifted. At $P=1$ the directional average in (c) gives

$$E_2(1)=-\frac{2\alpha}{\pi}\int_0^\infty\frac{dk}{2k}\ln\left|\frac{1+k}{1-k}\right|=-\frac{2\alpha}{\pi}\,\frac{\pi^2}{4}=-\frac{\pi\alpha}{2},$$

whereas the slow electron left after emission is shifted by only $-\alpha$. The gap between the two states therefore changes by $(\pi/2-1)\alpha\approx0.57\alpha$. Treating this change as small requires $\eta\gg0.57\alpha\approx0.04$, so ordinary perturbation theory at fixed $P$ breaks down on a scale of about 1.5 meV below threshold, and the lowest-order $n$ is accurate only several times further away. A smaller $\alpha$ would narrow this window in proportion to $\alpha$, but would not remove it. There the electron state and the state with one emitted phonon must be treated together.

At 300 K thermal broadening sets a limit of similar size. A slow electron left by emission can absorb a phonon at the rate $2\alpha N\omega\approx0.047\omega$, the $x\to0$ limit of $\Gamma_{\rm abs}$. Its energy is poorly defined when $x-1$ is comparable with 0.05, so the sharp onset of emission is not resolved on that scale.

The rates also assume empty final states and bulk, unscreened phonons. In a channel with many carriers, Pauli blocking and screening alter them, and confinement changes the available electron states and phonon modes. At high energy the parabolic band is no longer adequate: changes in the density of states and in the Bloch functions can shift and flatten the maximum found in (e), and from about 0.3 eV electrons can also scatter into other valleys of the conduction band. These effects can change the mobility even though the Fröhlich coupling itself is weak.
